# Fraction of exchange-isolated spins at a random interface: a program that tests the result

```python
"""Isolated spins among randomly placed, exchange-coupled dangling bonds.

Result under test: for a planar Poisson pattern of spins with areal density N
and pair coupling J(r) = J0 exp(-r/a), the fraction of spins having no
neighbour with J > kT is
    F = exp(-pi N a^2 ln(J0/kT)^2)   for kT < J0,   F = 1 for kT >= J0.
Convention: H = J S1.S2 (J > 0 antiferromagnetic, singlet-triplet gap J).
Symbols: N density (nm^-2), a decay length of J (nm), J0 prefactor (meV),
T temperature (K), R distance at which J = kT (nm).
Lengths are in nm and energies in meV unless a name says otherwise.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

rng = np.random.default_rng(20417)
K_B = const.k / const.e * 1e3            # meV per kelvin

density_cm2 = 5.0e12
N = density_cm2 * 1e-14                  # nm^-2
a = 0.30
J0 = 100.0
site_spacing = 0.384
T_main = 4.2
temperatures = [1.5, 4.2, 77.0, 300.0]


def exchange(r):
    return J0 * np.exp(-r / a)


def exchange_with_prefactor(r):
    """Same coupling at 1 nm, but with an additional r^(5/2) factor."""
    return exchange(r) * r**2.5


def radius(T, decay=a):
    return decay * max(np.log(J0 / (K_B * T)), 0.0)


def isolated_formula(T, decay=a):
    return np.exp(-np.pi * N * radius(T, decay)**2)


# ---- Random continuous patterns: strongest coupling felt by every spin ----
patches = 40
mean_spins = 5000
side = np.sqrt(mean_spins / N)
cutoff = 8.0                             # couplings beyond this are negligible
strongest, strongest_pref = [], []
for _ in range(patches):
    count = rng.poisson(mean_spins)
    points = rng.random((count, 2)) * side
    pairs = cKDTree(points, boxsize=side).query_pairs(
        cutoff, output_type="ndarray")
    delta = points[pairs[:, 0]] - points[pairs[:, 1]]
    delta -= side * np.round(delta / side)
    r = np.hypot(delta[:, 0], delta[:, 1])
    for law, store in ((exchange, strongest),
                       (exchange_with_prefactor, strongest_pref)):
        top = np.zeros(count)
        coupling = law(r)
        np.maximum.at(top, pairs[:, 0], coupling)
        np.maximum.at(top, pairs[:, 1], coupling)
        store.append(top)


def sampled_fraction(samples, T):
    """Pooled isolated fraction and its standard error from patch scatter."""
    per_patch = np.array([np.mean(s <= K_B * T) for s in samples])
    pooled = np.mean(np.concatenate(samples) <= K_B * T)
    return pooled, per_patch.std(ddof=1) / np.sqrt(len(samples))


sampled = {}
for T in temperatures:
    sampled[T] = sampled_fraction(strongest, T)
    value, error = sampled[T]
    assert abs(value - isolated_formula(T)) < 4.5 * error, T

# Above J0 the squared logarithm must not be used.
T_hot = 2 * J0 / K_B
naive_hot = np.exp(-np.pi * N * a**2 * np.log(J0 / (K_B * T_hot))**2)
sampled_hot = sampled_fraction(strongest, T_hot)[0]
assert sampled_hot == 1.0 and naive_hot < 0.999

# Median strongest coupling and logarithmic temperature slope.
area_parameter = np.pi * N * a**2
J_median = J0 * np.exp(-np.sqrt(np.log(2) / area_parameter))
J_median_sampled = np.median(np.concatenate(strongest))
# Sampling error of ln(median) is about 0.015 for this number of spins.
assert abs(np.log(J_median_sampled / J_median)) < 0.08
slope = 2 * area_parameter * np.log(J0 / (K_B * T_main))
step = 1.2
slope_sampled = np.log(sampled_fraction(strongest, T_main * step)[0]
                       / sampled_fraction(strongest, T_main / step)[0]
                       ) / (2 * np.log(step))
# About 7000 spins change class between the two temperatures.
assert abs(slope_sampled / slope - 1) < 0.08

# General law: only the area in which J > kT matters.
dr = 1e-4
grid = (np.arange(int(cutoff / dr)) + 0.5) * dr
inside = exchange_with_prefactor(grid) > K_B * T_main
area_pref = np.sum(2 * np.pi * grid[inside]) * dr
F_pref = np.exp(-N * area_pref)
F_pref_sampled, error_pref = sampled_fraction(strongest_pref, T_main)
assert abs(F_pref_sampled - F_pref) < 4.5 * error_pref

# ---- Random occupation of a triangular lattice of interface sites ----
site_density = 2 / (np.sqrt(3) * site_spacing**2)
occupation = N / site_density
size = 3000
occupied = rng.random((size, size)) < occupation
rows, cols = np.nonzero(occupied)
lattice = {}
for T in temperatures:
    reach = int(2 * radius(T) / site_spacing) + 2
    offsets = [(i, j) for i in range(-reach, reach + 1)
               for j in range(-reach, reach + 1)
               if (i, j) != (0, 0) and
               exchange(site_spacing * np.sqrt(i*i + i*j + j*j)) > K_B * T]
    coupled = np.zeros(len(rows), dtype=bool)
    for i, j in offsets:
        coupled |= occupied[(rows + i) % size, (cols + j) % size]
    F_sites = (1 - occupation)**len(offsets)
    F_count = 1 - coupled.mean()
    binomial_error = np.sqrt(F_sites * (1 - F_sites) / len(rows))
    # Nearby spins are correlated, hence more than the usual 4 errors.
    assert abs(F_count - F_sites) < 6 * binomial_error, T
    lattice[T] = (len(offsets), F_sites, F_count)


# ---- Full zero-field moment of small random cells by diagonalization ----
def spin_sectors(n):
    """S_i.S_j matrices for all pairs, in each sector with Sz >= 0."""
    sectors = []
    for up in range((n + 1) // 2, n + 1):
        states = [s for s in range(2**n) if bin(s).count("1") == up]
        index = {s: k for k, s in enumerate(states)}
        operators = np.zeros((n * (n - 1) // 2, len(states), len(states)))
        for p, (i, j) in enumerate(combinations(range(n), 2)):
            for s in states:
                k = index[s]
                if (s >> i & 1) == (s >> j & 1):
                    operators[p, k, k] = 0.25
                else:
                    operators[p, k, k] = -0.25
                    operators[p, index[s ^ (1 << i) ^ (1 << j)], k] = 0.5
        sectors.append((up - n / 2, operators))
    return sectors


def curie_fraction(n, sectors, x):
    """Zero-field susceptibility over that of n free spins; x = J/kT."""
    levels = [(sz, np.linalg.eigvalsh(np.tensordot(x, ops, axes=1)))
              for sz, ops in sectors]
    lowest = min(e[0] for _, e in levels)
    partition = moment = 0.0
    for sz, e in levels:
        weight = (2 if sz > 0 else 1) * np.exp(-(e - lowest)).sum()
        partition += weight
        moment += sz**2 * weight
    return 4 * moment / (n * partition)


pair_sectors = spin_sectors(2)
for x in (0.3, 1.0, 3.0):
    assert abs(curie_fraction(2, pair_sectors, np.array([x]))
               - 4 / (3 + np.exp(x))) < 1e-12
pair_at_threshold = curie_fraction(2, pair_sectors, np.array([1.0]))

n_cell = 8
cells = 1000
cell_area = (n_cell - 1) / N             # each spin sees mean density N
cell_side = np.sqrt(cell_area)
sectors = spin_sectors(n_cell)
first, second = np.triu_indices(n_cell, 1)
moments, isolated = np.zeros(cells), np.zeros(cells)
for c in range(cells):
    points = rng.random((n_cell, 2)) * cell_side
    delta = points[first] - points[second]
    delta -= cell_side * np.round(delta / cell_side)
    x = exchange(np.hypot(delta[:, 0], delta[:, 1])) / (K_B * T_main)
    moments[c] = curie_fraction(n_cell, sectors, x)
    linked = np.union1d(first[x > 1], second[x > 1])
    isolated[c] = 1 - len(linked) / n_cell
F_cell = (1 - np.pi * radius(T_main)**2 / cell_area)**(n_cell - 1)
isolated_error = isolated.std(ddof=1) / np.sqrt(cells)
assert abs(isolated.mean() - F_cell) < 4.5 * isolated_error
excess = moments - isolated
excess_error = excess.std(ddof=1) / np.sqrt(cells)
assert excess.mean() > 4 * excess_error

# ---- Sizes of other neglected effects ----
mu_B = const.physical_constants["Bohr magneton"][0]
R_main = radius(T_main)
dipolar_K = (const.mu_0 / (4 * np.pi) * (2 * mu_B)**2
             / (R_main * 1e-9)**3 / const.k)
field = 0.33
zeeman_K = 2 * mu_B * field / const.k
level_distance_eV = 0.25
boltzmann = np.exp(-level_distance_eV * 1e3 / (K_B * 300.0))
charged = boltzmann / (1 + boltzmann)    # two charged states, two spin states
assert dipolar_K < 0.01 * T_main and zeeman_K < 0.2 * T_main

print(f"Spin density N = {density_cm2:.2e} cm^-2")
print(f"Spin density N = {N:.4f} nm^-2")
print(f"Decay length a = {a:.2f} nm")
print(f"Exchange prefactor J0 = {J0:.1f} meV")
print(f"J0/k = {J0 / K_B:.1f} K")
print(f"pi N a^2 = {area_parameter:.6f} (dimensionless)")
print(f"kT at {T_main} K = {K_B * T_main:.5f} meV")
print(f"ln(J0/kT) at {T_main} K = {np.log(J0 / (K_B * T_main)):.4f}")
print(f"Mean number of neighbours inside R at {T_main} K = "
      f"{np.pi * N * R_main**2:.4f}")
for T in temperatures:
    print(f"T = {T} K: R = {radius(T):.4f} nm, F = {isolated_formula(T):.4f}, "
          f"sampled {sampled[T][0]:.4f} +- {sampled[T][1]:.4f}")
print(f"Spins in continuous sample = {sum(map(len, strongest))}")
print(f"T = 2 J0/k: sampled F = {sampled_hot:.4f}, "
      f"misused formula = {naive_hot:.4f}")
print(f"Median strongest coupling = {J_median:.5f} meV, "
      f"sampled {J_median_sampled:.5f} meV")
print(f"Temperature with F = 1/2: {J_median / K_B:.4f} K")
print(f"d ln F/d ln T at {T_main} K = {slope:.4f}, "
      f"sampled {slope_sampled:.4f}")
print(f"Site spacing = {site_spacing:.3f} nm")
print(f"Site density = {site_density:.3f} nm^-2")
print(f"Site occupation f = {occupation:.5f}")
for T in temperatures:
    n_sites, F_sites, F_count = lattice[T]
    print(f"Lattice, T = {T} K: {n_sites} sites inside R, "
          f"F = {F_sites:.4f}, sampled {F_count:.4f}")
print(f"With (r/1 nm)^(5/2) prefactor, {T_main} K: area = {area_pref:.3f} nm^2")
print(f"With that prefactor: F = {F_pref:.4f}, "
      f"sampled {F_pref_sampled:.4f} +- {error_pref:.4f}")
print(f"F at {T_main} K for a 10% smaller = "
      f"{isolated_formula(T_main, 0.9 * a):.4f}")
print(f"F at {T_main} K for a 10% larger = "
      f"{isolated_formula(T_main, 1.1 * a):.4f}")
print(f"Pair Curie fraction at J = kT: {pair_at_threshold:.4f}")
print(f"Random cells: {cells} cells of {n_cell} spins at {T_main} K")
print(f"Cell isolated fraction: binomial {F_cell:.4f}, "
      f"sampled {isolated.mean():.4f} +- {isolated_error:.4f}")
print(f"Cell Curie fraction = {moments.mean():.4f} +- "
      f"{moments.std(ddof=1) / np.sqrt(cells):.4f}")
print(f"Curie minus isolated fraction = {excess.mean():.4f} +- "
      f"{excess_error:.4f}")
print(f"Dipolar energy scale at R, {T_main} K: {dipolar_K * 1e3:.4f} mK")
print(f"Zeeman splitting at {field} T: {zeeman_K:.4f} K")
print(f"Level distance from Fermi level = {level_distance_eV:.2f} eV")
print(f"Thermally charged fraction at 300 K = {charged:.2e}")
print("PASS")
```

Printed output:

```
Spin density N = 5.00e+12 cm^-2
Spin density N = 0.0500 nm^-2
Decay length a = 0.30 nm
Exchange prefactor J0 = 100.0 meV
J0/k = 1160.5 K
pi N a^2 = 0.014137 (dimensionless)
kT at 4.2 K = 0.36193 meV
ln(J0/kT) at 4.2 K = 5.6215
Mean number of neighbours inside R at 4.2 K = 0.4467
T = 1.5 K: R = 1.9953 nm, F = 0.5351, sampled 0.5353 +- 0.0017
T = 4.2 K: R = 1.6864 nm, F = 0.6397, sampled 0.6392 +- 0.0017
T = 77.0 K: R = 0.8138 nm, F = 0.9012, sampled 0.9004 +- 0.0011
T = 300.0 K: R = 0.4058 nm, F = 0.9745, sampled 0.9738 +- 0.0006
Spins in continuous sample = 199745
T = 2 J0/k: sampled F = 1.0000, misused formula = 0.9932
Median strongest coupling = 0.09099 meV, sampled 0.09024 meV
Temperature with F = 1/2: 1.0559 K
d ln F/d ln T at 4.2 K = 0.1589, sampled 0.1561
Site spacing = 0.384 nm
Site density = 7.831 nm^-2
Site occupation f = 0.00639
Lattice, T = 1.5 K: 96 sites inside R, F = 0.5407, sampled 0.5439
Lattice, T = 4.2 K: 72 sites inside R, F = 0.6305, sampled 0.6340
Lattice, T = 77.0 K: 18 sites inside R, F = 0.8911, sampled 0.8903
Lattice, T = 300.0 K: 6 sites inside R, F = 0.9623, sampled 0.9609
With (r/1 nm)^(5/2) prefactor, 4.2 K: area = 16.810 nm^2
With that prefactor: F = 0.4315, sampled 0.4329 +- 0.0015
F at 4.2 K for a 10% smaller = 0.6964
F at 4.2 K for a 10% larger = 0.5824
Pair Curie fraction at J = kT: 0.6995
Random cells: 1000 cells of 8 spins at 4.2 K
Cell isolated fraction: binomial 0.6302, sampled 0.6291 +- 0.0068
Cell Curie fraction = 0.6815 +- 0.0052
Curie minus isolated fraction = 0.0524 +- 0.0030
Dipolar energy scale at R, 4.2 K: 0.5195 mK
Zeeman splitting at 0.33 T: 0.4433 K
Level distance from Fermi level = 0.25 eV
Thermally charged fraction at 300 K = 6.31e-05
PASS
```
